# Energy and time-reversal constraints on a resonance coupled to ports: verification in Python

```python
"""Temporal coupled-mode constraints tested on an exactly solved wave network.

Result under test, time factor exp(+i w t), |a|^2 energy, |s|^2 power:
    da/dt = (i w0 - gamma) a + K^T s_in,    s_out = C s_in + D a
  energy conservation:  C^dagger C = 1, D^dagger D = 2 gamma, K^T = -D^dagger C
  with time reversal:   K = D and C D* = -D
C: direct scattering matrix; D, K: output and input coupling vectors;
gamma: amplitude decay rate into the ports; delta = w - w0.
The network is a three-port junction whose third port feeds a mirror-ended stub.
C and the product D K^T are extracted from its scattering matrix without using the
constraints. D and K are then given equal lengths, which the energy constraints imply,
so D^dagger D = 2 gamma is not tested independently.
"""
import numpy as np
from scipy.constants import c, hbar, pi
from scipy.optimize import minimize_scalar

wavelength = 1550e-9
group_index = 4.2
length = 10e-6
velocity = c / group_index
T = 2 * length / velocity          # round-trip time of the stub
omega0 = 2 * pi * c / wavelength
K1, K2, B = 0.13, 0.07, 0.5        # reactances: port 1-stub, port 2-stub, port 1-port 2


def junction(k1, k2, phase=0.0):
    """Lossless junction; a phase that is not a multiple of pi breaks time reversal."""
    z = k2 * np.exp(1j * phase)
    X = np.array([[0, B, k1], [B, 0, z], [k1, np.conj(z), 0]], dtype=complex)
    one = np.eye(3)
    return (one - 1j * X) @ np.linalg.inv(one + 1j * X)


def trip_factor(J, delta, loss=0.0):
    """Stub round trip, its length trimmed to put a resonance at delta = 0."""
    return np.exp(-1j * delta * T - loss * T - 1j * np.angle(J[2, 2]))


def network(J, delta, loss=0.0):
    trip = trip_factor(J, delta, loss)
    return J[:2, :2] + np.outer(J[:2, 2], J[2, :2]) * trip / (1 - J[2, 2] * trip)


def extract(J, loss=0.0):
    """Port decay rate, C, D, K from the pole and residue of the network."""
    gamma = -np.log(abs(J[2, 2])) / T
    pole = 1j * (gamma + loss)
    circle = 0.5 * gamma * np.exp(2j * pi * np.arange(32) / 32)
    M = 1j * sum(network(J, pole + z, loss) * z for z in circle) / 32
    C = network(J, 0.0, loss) - M / (gamma + loss)
    u, s, vh = np.linalg.svd(M)
    assert s[1] < 1e-8 * s[0]      # the residue has rank one
    D, K = np.sqrt(s[0]) * u[:, 0], np.sqrt(s[0]) * vh[0]
    phi = -np.angle(np.vdot(D, K)) / 2     # free phase of the mode amplitude
    D, K = D * np.exp(-1j * phi), K * np.exp(1j * phi)
    if D[0].real < 0:
        D, K = -D, -K
    return gamma, C, D, K


norm = np.linalg.norm


def check_energy_laws(J):
    gamma, C, D, K = extract(J)
    eps = (gamma * T) ** 2         # order of the neighbouring-mode correction
    errors = [norm(C.conj().T @ C - np.eye(2), 2),
              abs(norm(D) ** 2 / (2 * gamma) - 1),
              norm(K + D.conj() @ C) / norm(D)]
    assert max(errors) < eps
    # energy really stored in the stub against |a|^2, for a generic input
    s_in = np.array([0.8, 0.6j])
    wave = J[2, :2] @ s_in / (1 - J[2, 2] * trip_factor(J, 0.0))
    assert abs(abs(wave) ** 2 * T / (abs(K @ s_in) ** 2 / gamma ** 2) - 1) < eps
    # rising input K* at the conjugate of the pole leaves no output
    assert norm(network(J, -1j * gamma) @ K.conj()) < 1e-8 * norm(K)
    return gamma, C, D, K, errors


# time-reversal-symmetric junctions, three coupling strengths
for scale in (2.0, 1.0, 0.5):
    J = junction(scale * K1, scale * K2)
    g, C, D, K, _ = check_energy_laws(J)
    assert norm(K - D) < 1e-8 * norm(D)
    assert norm(C - C.T) < 1e-8
    assert norm(C @ D.conj() + D) / norm(D) < (g * T) ** 2

# broken time reversal: energy laws survive, K = D fails
Jm = junction(K1, K2, pi / 3)
gm, Cm, Dm, Km, _ = check_energy_laws(Jm)
mismatch = norm(Km - Dm) / norm(Dm)
assert mismatch > 0.1
assert norm(network(Jm, -1j * gm) @ Dm.conj()) > 0.05 * norm(Dm)

# dimension of the real solution space of C d* = -d for N ports
rng = np.random.default_rng(4)
dimensions = []
for n in range(1, 5):
    X = rng.normal(size=(n, n))
    X = X + X.T
    U = (np.eye(n) - 1j * X) @ np.linalg.inv(np.eye(n) + 1j * X)
    real_map = np.block([[np.eye(n) + U.real, U.imag], [U.imag, np.eye(n) - U.real]])
    sv = np.linalg.svd(real_map, compute_uv=False)
    dimensions.append(int(np.sum(sv < 1e-9)))
assert dimensions == [1, 2, 3, 4]

# allowed ratio of port decay rates, swept over the way the stub is attached
ratios = []
for angle in np.linspace(0, pi, 181):
    g, C, D, K = extract(junction(0.05 * np.cos(angle), 0.05 * np.sin(angle)))
    r = abs(C[0, 0])
    ratio = abs(D[0] / D[1]) ** 2
    slack = 10 * (g * T) ** 2
    assert (1 - r) / (1 + r) * (1 - slack) < ratio < (1 + r) / (1 - r) * (1 + slack)
    ratios.append(ratio)
C_bare = junction(0, 0)[:2, :2]
r_bare = abs(C_bare[0, 0])
low, high = (1 - r_bare) / (1 + r_bare), (1 + r_bare) / (1 - r_bare)
assert abs(min(ratios) / low - 1) < 0.02 and abs(max(ratios) / high - 1) < 0.02

# worked example
J = junction(K1, K2)
gamma, C, D, K, errors = check_energy_laws(J)
eps = (gamma * T) ** 2
reversal_error = norm(C @ D.conj() + D) / norm(D)
r = abs(C[0, 0])
ratio = abs(D[0] / D[1]) ** 2
cos_direct = np.cos(2 * np.angle(D[0]) - np.angle(C[0, 0]))
cos_formula = (abs(C[0, 1]) ** 2 / ratio - 1 - r ** 2) / (2 * r)
assert abs(cos_direct - cos_formula) < 5 * eps


def model(delta, vector=D):
    return C + np.outer(vector, vector) / (1j * delta + gamma)


spectrum_error = max(norm(model(x * gamma) - network(J, x * gamma), 2)
                     for x in np.linspace(-5, 5, 201))
assert spectrum_error < 2 * eps
S_wrong = model(0.0, abs(D))       # right magnitudes, phases dropped
wrong_defect = norm(S_wrong.conj().T @ S_wrong - np.eye(2), 2)
assert wrong_defect > 0.1

zero = 1j * (gamma + D[0] * D[1] / C[1, 0]) / gamma
assert abs(zero.imag) < 5 * eps
found = minimize_scalar(lambda x: abs(network(J, x * gamma)[1, 0]) ** 2,
                        bounds=(zero.real - 1, zero.real + 1), method="bounded",
                        options={"xatol": 1e-10})
assert found.fun < 1e-10 and abs(found.x - zero.real) < 5 * eps

# propagation loss in the stub
loss_dB_cm = 2.0
alpha = loss_dB_cm * 100 * np.log(10) / 10
gamma_i = alpha * velocity / 2
_, _, D_lossy, _ = extract(J, gamma_i)
assert abs(norm(D_lossy) ** 2 / (2 * gamma) - 1) < eps
assert abs(norm(D_lossy) ** 2 / (2 * (gamma + gamma_i)) - 1) > 5 * eps
absorbed = 1 - norm(network(J, 0.0, gamma_i)[:, 0]) ** 2
absorbed_formula = 2 * gamma_i * abs(D[0]) ** 2 / (gamma + gamma_i) ** 2
assert abs(absorbed / absorbed_formula - 1) < 5 * eps

# sizes of other neglected effects, rough silicon values; intensity taken as uniform,
# though the standing wave in the stub has a mean square 1.5 times larger
power, area = 1e-4, 0.1e-12
dn_dT, n2, beta = 1.8e-4, 5e-18, 8e-12
lifetime, R_thermal = 1e-9, 1e4
energy = abs(D[0]) ** 2 * power / gamma ** 2
intensity = energy * velocity / (length * area)
width = wavelength ** 2 * gamma / (pi * c)
drift = wavelength * dn_dT / group_index
heating = absorbed * power * R_thermal
kerr = wavelength * n2 * intensity / group_index
carriers = beta * intensity ** 2 / (2 * hbar * omega0) * lifetime * 1e-6
carrier_index = 8.8e-22 * carriers + 8.5e-18 * carriers ** 0.8
carrier_shift = wavelength * carrier_index / group_index
assert max(drift * heating, kerr, carrier_shift) < 0.1 * width


def deg(z):
    return np.degrees(np.angle(z))


print(f"wavelength {wavelength*1e9:.0f} nm, group index {group_index}, length {length*1e6:.0f} um")
print(f"junction reactances k1, k2, b: {K1}, {K2}, {B}")
print(f"round-trip time T: {T*1e12:.4f} ps")
print(f"mode spacing (linearized): {wavelength**2/(c*T)*1e9:.2f} nm")
print(f"port decay rate gamma: {gamma*1e-9:.2f} 1/ns")
print(f"loaded Q (ports only): {omega0/(2*gamma):.0f}")
print(f"full linewidth: {width*1e9:.4f} nm")
print(f"gamma T: {gamma*T:.5f}; squared: {eps:.2e}")
print(f"bare junction |C11|, |C12|: {r_bare:.4f}, {abs(C_bare[0,1]):.4f}")
print(f"C11: {abs(C[0,0]):.4f} at {deg(C[0,0]):.2f} deg")
print(f"C12: {abs(C[0,1]):.4f} at {deg(C[0,1]):.2f} deg")
print(f"C22: {abs(C[1,1]):.4f} at {deg(C[1,1]):.2f} deg")
print(f"norm of C minus bare C: {norm(C-C_bare,2):.4f}")
print(f"|d1|^2, |d2|^2: {abs(D[0])**2*1e-9:.2f}, {abs(D[1])**2*1e-9:.2f} 1/ns")
print(f"sum |d|^2: {norm(D)**2*1e-9:.2f} 1/ns; 2 gamma: {2*gamma*1e-9:.2f} 1/ns")
print(f"phases of d1, d2: {deg(D[0]):.2f}, {deg(D[1]):.2f} deg")
print(f"ratio |d1|^2/|d2|^2: {ratio:.4f}")
print(f"allowed ratio for bare C: {low:.4f} to {high:.4f}")
print(f"swept network ratio: {min(ratios):.4f} to {max(ratios):.4f}")
print(f"cos(2 arg d1 - arg C11), extracted: {cos_direct:.4f}")
print(f"same cosine from power ratio: {cos_formula:.4f}")
print(f"error of C^dagger C = 1: {errors[0]:.1e}")
print(f"relative deviation of D^dagger D from 2 gamma when |D| = |K| is imposed: {errors[1]:.1e}")
print(f"relative error of K^T = -D^dagger C: {errors[2]:.1e}")
print(f"relative error of C D* = -D: {reversal_error:.1e}")
print(f"unitarity defect if phases of D dropped (depends on reference planes): {wrong_defect:.3f}")
print("detuning/gamma, transmission network, model:")
for x in (-5, -2, -1, 0, 1, 2, 5):
    print(f"  {x:+d}  {abs(network(J,x*gamma)[1,0])**2:.4f}  {abs(model(x*gamma)[1,0])**2:.4f}")
print(f"transmission zero/gamma, formula, network: {zero.real:.4f}, {found.x:.4f}")
print(f"zero, wavelength offset: {-zero.real*width/2*1e9:.4f} nm")
print(f"largest S error within 5 gamma: {spectrum_error:.1e}")
print(f"real solution dimensions, N=1..4: {dimensions}")
print(f"nonreciprocal junction phase: {60:.0f} deg" if np.isclose(np.degrees(pi/3), 60) else "")
print(f"  |D1|^2, |D2|^2 over 2 gamma: {abs(Dm[0])**2/(2*gm):.4f}, {abs(Dm[1])**2/(2*gm):.4f}")
print(f"  |K1|^2, |K2|^2 over 2 gamma: {abs(Km[0])**2/(2*gm):.4f}, {abs(Km[1])**2/(2*gm):.4f}")
print(f"  relative mismatch of K and D: {mismatch:.3f}")
print(f"propagation loss (rough): {loss_dB_cm:.0f} dB/cm")
print(f"internal decay rate: {gamma_i*1e-9:.3f} 1/ns; over gamma: {gamma_i/gamma:.4f}")
print(f"absorbed fraction, network, formula: {absorbed:.5f}, {absorbed_formula:.5f}")
print(f"thermal drift: {drift*1e9:.4f} nm/K; linewidths per K: {drift/width:.3f}")
print(f"input power {power*1e3:.1f} mW, stored energy without internal loss {energy*1e15:.3f} fJ")
print(f"self-heating for the assumed R_thermal: {heating:.4f} K; shift {heating*drift*1e9:.5f} nm")
print(f"Kerr shift: {kerr*1e9:.6f} nm")
print(f"two-photon/linear absorption: {beta*intensity/alpha:.4f}")
print(f"free carriers: {carriers:.1e} cm^-3; shift {carrier_shift*1e9:.5f} nm")
print("all good")
```

It prints:

```
wavelength 1550 nm, group index 4.2, length 10 um
junction reactances k1, k2, b: 0.13, 0.07, 0.5
round-trip time T: 0.2802 ps
mode spacing (linearized): 28.60 nm
port decay rate gamma: 124.49 1/ns
loaded Q (ports only): 4881
full linewidth: 0.3176 nm
gamma T: 0.03488; squared: 1.22e-03
bare junction |C11|, |C12|: 0.6000, 0.8000
C11: 0.6001 at -0.03 deg
C12: 0.8002 at -90.00 deg
C22: 0.5999 at -0.01 deg
norm of C minus bare C: 0.0005
|d1|^2, |d2|^2: 165.64, 83.39 1/ns
sum |d|^2: 249.03 1/ns; 2 gamma: 248.98 1/ns
phases of d1, d2: 74.92, 47.11 deg
ratio |d1|^2/|d2|^2: 1.9863
allowed ratio for bare C: 0.2500 to 4.0000
swept network ratio: 0.2500 to 4.0000
cos(2 arg d1 - arg C11), extracted: -0.8649
same cosine from power ratio: -0.8646
error of C^dagger C = 1: 8.1e-04
relative deviation of D^dagger D from 2 gamma when |D| = |K| is imposed: 2.0e-04
relative error of K^T = -D^dagger C: 4.1e-04
relative error of C D* = -D: 4.1e-04
unitarity defect if phases of D dropped (depends on reference planes): 6.447
detuning/gamma, transmission network, model:
  -5  0.7789  0.7795
  -2  0.8828  0.8831
  -1  0.8462  0.8464
  +0  0.2508  0.2508
  +1  0.0448  0.0448
  +2  0.2419  0.2418
  +5  0.4715  0.4712
transmission zero/gamma, formula, network: 0.6258, 0.6259
zero, wavelength offset: -0.0994 nm
largest S error within 5 gamma: 1.0e-03
real solution dimensions, N=1..4: [1, 2, 3, 4]
nonreciprocal junction phase: 60 deg
  |D1|^2, |D2|^2 over 2 gamma: 0.9545, 0.0457
  |K1|^2, |K2|^2 over 2 gamma: 0.3760, 0.6242
  relative mismatch of K and D: 0.786
propagation loss (rough): 2 dB/cm
internal decay rate: 1.644 1/ns; over gamma: 0.0132
absorbed fraction, network, formula: 0.03422, 0.03422
thermal drift: 0.0664 nm/K; linewidths per K: 0.209
input power 0.1 mW, stored energy without internal loss 1.069 fJ
self-heating for the assumed R_thermal: 0.0342 K; shift 0.00227 nm
Kerr shift: 0.000141 nm
two-photon/linear absorption: 0.0133
free carriers: 1.8e+14 cm^-3; shift 0.00086 nm
all good
```
